# Azimuthal-to-radial current ratio in a post magnetron: the effective Hall parameter

## 1. Result and conventions

A post magnetron has a cylindrical cathode on the axis, a coaxial anode around it and a magnetic field along the axis. The cross-field direction is therefore radial, and the Hall current closes on itself around the post.

Conventions:

- Cylindrical coordinates $(r,\theta,z)$, right-handed; $\mathbf B=B\hat{\mathbf z}$ with $B>0$.
- $e>0$; the electron charge is $-e$, the electron mass $m$.
- $\omega=eB/m$ is the electron cyclotron frequency, taken positive.
- $n$, $T_e$, $p=nkT_e$: electron density, temperature, pressure. $k$ is Boltzmann's constant.
- $\mathbf u$ is the mean electron velocity; $J_{er}=-enu_r$ and $J_\theta=-enu_\theta$ are electron current densities.
- $\tau$ is the effective momentum-loss time, $\nu=1/\tau$, and $\beta=\omega\tau$ is the effective Hall parameter.

Mean quantities depend on $r$ alone. The two radial drives, electric field and pressure gradient, combine into one force per electron:

$$\mathcal F=-eE_r-\frac1n\frac{dp}{dr}.$$

Near the cathode $E_r<0$, so the field pushes electrons outward. A pressure that falls with $r$ does the same.

**Claim.** For any mix of the two drives with $\mathcal F\neq0$,

$$\boxed{\frac{J_\theta}{J_{er}}=\omega\tau=\beta},\qquad D_\perp=\frac{kT_e}{eB}\,\frac{\beta}{1+\beta^2}\;\to\;\frac{kT_e}{eB\,\beta}\quad(\beta\gg1).$$

A Bohm coefficient $D_\perp=kT_e/(16eB)$ then corresponds to a ratio of 16 to leading order in $1/\beta$.

## 2. First derivation: momentum balance

**Step 1: the balance.** In steady state, without electron inertia and with isotropic drag, the force density on the electrons vanishes:

$$0=-en(\mathbf E+\mathbf u\times\mathbf B)-\nabla p-mn\nu\mathbf u .$$

**Step 2: components.** With $\mathbf B=B\hat{\mathbf z}$,

$$(\mathbf u\times\mathbf B)_r=u_\theta B,\qquad(\mathbf u\times\mathbf B)_\theta=-u_rB .$$

Axial symmetry removes $E_\theta$ and $\partial p/\partial\theta$. Division by $mn$ leaves

$$\nu u_r+\omega u_\theta=\frac{\mathcal F}{m}\quad(r),\qquad -\omega u_r+\nu u_\theta=0\quad(\theta).$$

**Step 3: the ratio.** The azimuthal line contains neither $E_r$ nor $dp/dr$. It states that the magnetic torque on the outward flow is balanced by azimuthal drag. Hence

$$u_\theta=\frac{\omega}{\nu}u_r=\beta u_r .$$

Both current densities carry the same factor $-en$, so $J_\theta/J_{er}=\beta$. The mix of drives sets the size of the currents and leaves their ratio unchanged.

**Step 4: the size.** Insert $u_\theta=\beta u_r$ in the radial line:

$$u_r=\frac{\mathcal F\tau}{m}\frac1{1+\beta^2},\qquad u_\theta=\frac{\mathcal F\tau}{m}\frac{\beta}{1+\beta^2}=\frac{\mathcal F}{eB}\frac{\beta^2}{1+\beta^2}.$$

The last form separates into the two familiar drifts:

$$u_\theta=\frac{\beta^2}{1+\beta^2}\left(-\frac{E_r}{B}-\frac{1}{enB}\frac{dp}{dr}\right).$$

The first term is the $\mathbf E\times\mathbf B$ drift, the second the electron diamagnetic drift. Drag reduces both by the same factor.

**Step 5: diffusion.** Set $E_r=0$ and $T_e$ uniform. Then $\mathcal F=-kT_e\,d\ln n/dr$, and $nu_r=-D_\perp\,dn/dr$ defines

$$D_\perp=\frac{kT_e\tau}{m}\frac1{1+\beta^2}=\frac{kT_e}{eB}\frac{\beta}{1+\beta^2}.$$

The second form uses $\tau/m=\beta/(eB)$. For $\beta\gg1$ it tends to $kT_e/(eB\beta)$. The limiting form exceeds the full one by the factor $1+1/\beta^2$.

## 3. Second derivation: integration over past orbits

This route follows single electrons back to their last collision. It uses no fluid equation and no pressure term; the pressure gradient emerges from the average.

**Step 1: the distribution.** Take local Cartesian axes, $x$ along $r$ and $y$ along $\theta$. Let collisions occur at rate $1/\tau$, independent of speed, and let each one return the electron to the local Maxwellian at rest,

$$f_M(x,\mathbf v)=n\left(\frac{m}{2\pi kT_e}\right)^{3/2}\exp\left(-\frac{mv^2}{2kT_e}\right).$$

Collisions feed electrons into an orbit at the rate $f_M/\tau$ per unit phase-space volume, and a fraction $e^{-s/\tau}$ of them survives a time $s$ without another collision. Phase-space density is constant along a collisionless orbit (Liouville's theorem), so

$$f(x,\mathbf v)=\int_0^\infty\frac{ds}{\tau}\,e^{-s/\tau}f_M\big(x(-s),\mathbf v(-s)\big).$$

**Step 2: expansion in the drives.** Let $\Delta=x(0)-x(-s)$ be the radial distance covered since that collision. The magnetic force does no work, so for a field uniform over the orbit

$$\tfrac12mv(-s)^2=\tfrac12mv^2+eE_r\Delta .$$

Density and temperature are taken at $x-\Delta$. To first order in the drives,

$$f_M\big(x(-s),\mathbf v(-s)\big)=f_M(x,\mathbf v)\,[1+G\Delta],$$

$$G=-\frac{eE_r}{kT_e}-\frac{d\ln n}{dx}-\left(\frac{mv^2}{2kT_e}-\frac32\right)\frac{d\ln T_e}{dx}.$$

Since $G$ is already of first order, $\Delta$ is needed for the undisturbed gyration.

**Step 3: the gyration.** From $m\dot{\mathbf v}=-e\mathbf v\times\mathbf B$,

$$\dot v_x=-\omega v_y,\qquad\dot v_y=\omega v_x .$$

Traced back by a time $s$, the radial velocity was

$$v_x(-s)=v_x\cos\omega s+v_y\sin\omega s .$$

**Step 4: average over the collision time.** Since $d\Delta/ds=v_x(-s)$ and $\Delta(0)=0$, integration by parts gives

$$\int_0^\infty\frac{ds}{\tau}e^{-s/\tau}\Delta=\int_0^\infty ds\,e^{-s/\tau}v_x(-s)=C\,v_x+S\,v_y,$$

$$C=\int_0^\infty e^{-s/\tau}\cos\omega s\,ds=\frac{\tau}{1+\beta^2},\qquad S=\int_0^\infty e^{-s/\tau}\sin\omega s\,ds=\frac{\beta\tau}{1+\beta^2}.$$

**Step 5: average over velocity.** The fluxes are $\Gamma_i=\int v_if\,d^3v$. The undisturbed Maxwellian contributes nothing, because $v_if_M$ is odd. With $\langle\cdot\rangle$ the Maxwellian average,

$$\Gamma_x=n\langle v_xG(Cv_x+Sv_y)\rangle,\qquad\Gamma_y=n\langle v_yG(Cv_x+Sv_y)\rangle .$$

$G$ depends on speed alone, so the cross terms $\langle v_xv_yG\rangle$ vanish and $\langle v_x^2G\rangle=\langle v_y^2G\rangle$. The two moments required are

$$\langle v_x^2\rangle=\frac{kT_e}{m},\qquad\left\langle v_x^2\left(\frac{mv^2}{2kT_e}-\frac32\right)\right\rangle=\frac{kT_e}{m}.$$

Therefore

$$\langle v_x^2G\rangle=\frac1m\left[-eE_r-kT_e\frac{d\ln n}{dx}-k\frac{dT_e}{dx}\right]=\frac{\mathcal F}{m}.$$

Density and temperature gradients have combined into the pressure gradient.

**Step 6: the ratio.**

$$\Gamma_x=\frac{n\mathcal F}{m}C,\qquad\Gamma_y=\frac{n\mathcal F}{m}S,\qquad\frac{J_\theta}{J_{er}}=\frac{\Gamma_y}{\Gamma_x}=\frac SC=\omega\tau .$$

The Hall parameter appears here as the ratio of the sine and cosine transforms of the free-time distribution. With $E_r=0$ and uniform $T_e$, the radial flux gives

$$D_\perp=\frac{kT_e}{m}C=\frac{kT_e}{eB}\frac{\beta}{1+\beta^2}.$$

**Check without collisions.** For $\tau\to\infty$, $C\to0$ and $S\to1/\omega$. The radial flux vanishes, while the azimuthal velocity stays at $\mathcal F/(eB)$. For a density gradient this has a direct reading. The gyration equations put the guiding centre at $x-v_y/\omega$, so at a fixed point electrons with $v_y>0$ come from smaller $x$. If density falls outward, they outnumber those with $v_y<0$. The diamagnetic current is thus part of the flux through a fixed point even though the guiding centres stand still.

## 4. What each route assumes

| Premise | Momentum balance | Past orbits |
|---|---|---|
| Symmetry | mean state depends on $r$ alone | same, in local Cartesian axes |
| Collisions | drag $-mn\nu\mathbf u$, equal in $r$ and $\theta$ | return to a Maxwellian at rest, rate $1/\tau$ at every speed |
| Pressure | scalar, $p=nkT_e$ | derived from the Maxwellian |
| Inertia | dropped | excluded by the first-order expansion |
| Drives | no expansion in $\mathcal F$ | first order in $\mathcal F$ |
| Magnetic field | given and locally uniform | same |

Two premises of the first route can be relaxed within the same balance.

**Inertia.** Retaining $mn(\mathbf u\cdot\nabla)\mathbf u$ in the azimuthal line gives

$$\frac{u_r}{r}\frac{d(ru_\theta)}{dr}=\omega u_r-\nu u_\theta\quad\Rightarrow\quad\frac{u_\theta}{u_r}=\frac1\nu\left[\omega-\frac1r\frac{d(ru_\theta)}{dr}\right].$$

For $u_\theta$ locally uniform in $r$, the ratio falls by the fraction $u_\theta/(r\omega)$.

**Unequal drag.** Azimuthal fluctuations of density and field, $\tilde n$ and $\tilde E_\theta$, have zero mean around the post. Their product need not: it gives the mean force density $-e\langle\tilde n\tilde E_\theta\rangle$, the bracket here being an average around the post. Let $\nu_\theta$ denote the total azimuthal drag force density, this one included, divided by $mnu_\theta$. Let $\nu_r=q\nu_\theta$ be the radial drag rate. The azimuthal line still gives

$$\frac{J_\theta}{J_{er}}=\frac{\omega}{\nu_\theta}\equiv\beta .$$

The effective time in the ratio is therefore the azimuthal one, $\tau=1/\nu_\theta$. The radial line changes the diffusion coefficient to

$$D_\perp=\frac{kT_e}{m}\frac{1}{\nu_r+\omega^2/\nu_\theta}=\frac{kT_e}{eB}\frac1{\beta+q/\beta}.$$

Isotropic drag is $q=1$; purely azimuthal drag is $q=0$.

## 5. What Bohm diffusion implies

Set $D_\perp=kT_e/(16eB)$. Then

$$\beta+\frac q\beta=16\quad\Rightarrow\quad\beta=8+\sqrt{8^2-q}$$

on the strongly magnetised branch.

- $q=0$: $\beta=16$.
- $q=1$: $\beta=8+\sqrt{8^2-1}=$ 15.94.

For $0\le q\le1$ the ratio lies between these two values. The second root for $q=1$, $\beta=$ 0.0627, belongs to weakly magnetised electrons and lies outside the premise $\beta\gg1$.

The temperature and the field cancel from this result. Bohm scaling fixes a current ratio, whatever the values of $T_e$ and $B$.

## 6. Numbers for a post magnetron in hydrogen

Conditions: $B=$ 0.01 T, $\mathrm{H_2}$ at 1 Pa and 300 K. The post radius is 1 cm, the outer plasma radius 3 cm and the plasma length 10 cm. Local values refer to $r=$ 2 cm.

The model uses these assumed parameters:

- electron–gas momentum-transfer rate coefficient $K=$ 10⁻¹³ m³/s;
- $kT_e=$ 4 eV, uniform;
- $|E_r|=$ 1000 V/m;
- density decay length $L_n=-(d\ln n/dr)^{-1}=$ 1 cm;
- $n=$ 10¹⁶ m⁻³.

**Gas collisions alone.** The cyclotron frequency is $\omega=$ 1.76 × 10⁹ s⁻¹. The ideal-gas law gives the molecular density $n_g=$ 2.41 × 10²⁰ m⁻³, hence the collision rate $\nu_g=n_gK$. Compare this with the rate required by Bohm diffusion under isotropic drag:

| | Gas collisions | Bohm, $q=1$ |
|---|---|---|
| $\nu$ (s⁻¹) | 2.41 × 10⁷ | 1.10 × 10⁸ |
| $J_\theta/J_{er}$ | 72.8 | 15.9 |
| $D_\perp$ (m²/s) | 5.49 | 25.0 |

In this model, Bohm diffusion needs a total momentum-loss rate 4.57 times the gas collision rate. The larger drag raises the radial transport and lowers the current ratio.

**Different drives, one ratio.** Take the Bohm value with $q=1$. The field contributes $e|E_r|$ and the density gradient $kT_e/L_n$ to $\mathcal F$. Positive velocities point along $+r$ and $+\theta$.

| Drive | $u_r$ (m/s) | $u_\theta$ (m/s) | $u_\theta/u_r$ |
|---|---|---|---|
| Inward field alone | 6250 | 9.96 × 10⁴ | 15.94 |
| Density gradient alone | 2500 | 3.98 × 10⁴ | 15.94 |
| Both | 8750 | 1.39 × 10⁵ | 15.94 |
| Field reversed, same gradient | −3750 | −5.98 × 10⁴ | 15.94 |

In the last row the field outweighs the gradient and both velocities change sign together. If field and gradient cancelled, both currents would vanish and the ratio would be undefined.

**Premises in numbers.** With both drives outward, the inertial correction is $u_\theta/(r\omega)=$ 0.00396. The expansion parameter of the orbit route is the work of $\mathcal F$ over a thermal gyroradius $\rho=\sqrt{mkT_e}/(eB)$, divided by $kT_e$:

$$\frac{\mathcal F\rho}{kT_e}=\ $$ 0.167.

## 7. From current densities to currents

A ring current is an integral over $r$ and $z$, so its ratio to the radial current contains the geometry. Let $I_e$ be the magnitude of the radial electron current through a cylinder of length $L$. Without ionisation or end loss between $r_a$ and $r_b$, $I_e$ is independent of $r$ and

$$|J_{er}|=\frac{I_e}{2\pi rL}.$$

For uniform $\beta$ the ring current is

$$I_\theta=L\int_{r_a}^{r_b}\beta|J_{er}|\,dr=\frac{\beta I_e}{2\pi}\ln\frac{r_b}{r_a}.$$

With both drives outward, the local values give $I_e=$ 0.176 A. Applying the source-free integral to the whole gap gives $I_\theta=$ 0.491 A. The ratio of currents is 2.79, although the ratio of current densities is 15.9.

**Effect on the field.** Outward electron flow has $u_\theta>0$, hence $J_\theta<0$. This current opposes the applied field inside the ring. For a long column with the same ring current per unit length, Ampère's law gives a reduction $\mu_0I_\theta/L$ at $r<r_a$. Relative to $B$ this is 6.17 × 10⁻⁴, which supports the premise of a given field for this model.

**Ion share.** Let ions carry a fraction $\phi$ of the total radial current density $J_r$ and have no azimuthal drift. Then $J_{er}=(1-\phi)J_r$ and

$$\frac{J_\theta}{J_r}=(1-\phi)\beta .$$

For an assumed $\phi=$ 0.2, the Bohm value with $q=1$ becomes 12.7. The Hall parameter follows from the electron part of the radial current; using the total current would underestimate it by the factor $1-\phi$.

**Problem.** In the same geometry a reading gives $I_\theta/I_e=$ 4. Find $\beta$ and $D_\perp$ for isotropic drag, uniform $\beta$, no source or end loss in the gap, and the assumed $T_e$ above.

**Solution.** Invert the ring-current relation:

$$\beta=\frac{2\pi}{\ln(r_b/r_a)}\frac{I_\theta}{I_e}.$$

This gives $\beta=$ 22.9. The diffusion formula then gives $D_\perp=$ 17.5 m²/s, below the Bohm coefficient of 25.0 m²/s. The larger current ratio corresponds to weaker azimuthal drag and slower transport across the field.